Two-Terminal and Four-Terminal Resistance of a Perfectly Transmitting Channel

**The decision: which resistance to calculate**

A calculation has produced a transmission probability T for a narrow conducting path, and a resistance is wanted. Should one use h/(2e²T), or subtract h/(2e²) first? For T = 0.54 the choices give about 23.9 and 11.0 kΩ. For T = 1 they give 12.9 kΩ and zero. Both are correct, for different voltage measurements. The first uses the voltage between the reservoirs that supply the current. The second uses the voltage between two ideal probes beside the scatterer.

Take one spin-degenerate mode between reservoirs L and R, with electron electrochemical potentials μ_L > μ_R and Δμ = μ_L − μ_R. Scattering is elastic, and Q = 1 − T is the reflection probability. The reservoirs absorb every arriving electron and emit with mutually independent phases. Interactions enter at most through a fixed mean potential. The bias is small enough for linear response, and T is taken as constant over the thermal energy range. I is the magnitude of the electric current, so the negative electron charge introduces no sign into the resistances. The unit of resistance is

R₀ = h/(2e²) = 12.906 kΩ.

**First contribution: filling a one-way stream**

In a long wire of length ℓ, allowed wave numbers are separated by 2π/ℓ. With two spins, the number of right-moving states per unit length and energy is

D₊ = 2 × (1/2π) × dk/dE = 1/(πħv), since dE/dk = ħv.

Each carries charge at speed v, so a filled right-moving stream carries, per unit energy,

e v D₊ = e/(πħ) = 2e/h.

A fast stream has fewer states per unit energy, and the two factors of v cancel. The cancellation uses the definition of group velocity and does not require a parabolic band.

Let f_L(E) and f_R(E) be the reservoir occupations. At T = 1 right movers have occupation f_L and left movers f_R. Their opposing currents give

I = (2e/h) ∫(f_L − f_R)dE.

The integral equals Δμ even when the Fermi edges are thermally broadened: shifting a Fermi function by Δμ adds area Δμ, provided that the band bottom lies many kT below the edge. Thus

I = (2e/h)Δμ,
R_2t = (Δμ/e)/I = h/(2e²).

Perfect transmission removes reflection. It does not make the number of current-carrying modes infinite, so a finite current still requires a finite difference between the two streams.

**Second contribution: reflection at the scatterer**

An electron arriving from L has the wave

left: e^{ikx} + r e^{−ikx},
right: t e^{ikx},

with |r|² = Q and |t|² = T. An electron arriving from R has

right: e^{−ikx} + r′e^{ikx},
left: t′e^{−ikx}.

Current conservation for every superposition of incoming waves makes the matrix with rows (r, t′) and (t, r′) unitary. Its first column gives |r|² + |t|² = 1 and its first row |r|² + |t′|² = 1. Hence |t′|² = |t|² = T, and then |r′|² = Q.

The reservoirs are mutually incoherent, so their contributions to each stream add as probabilities:

left side: f₊ = f_L, f₋ = Q f_L + T f_R;
right side: f₊ = T f_L + Q f_R, f₋ = f_R.

Subtracting gives

left: f₊ − f₋ = (1 − Q)f_L − T f_R = T(f_L − f_R),
right: f₊ − f₋ = T f_L + (Q − 1)f_R = T(f_L − f_R).

The current is the same on both sides, as it must be:

I = (2e/h)TΔμ,
R_2t = R₀/T.

The sums of the populations behave differently:

left: f₊ + f₋ = (1 + Q)f_L + T f_R,
right: f₊ + f₋ = T f_L + (1 + Q)f_R.

Their difference is (1 + Q − T)(f_L − f_R) = 2Q(f_L − f_R). Reflection piles carriers up on the supply side and depletes the other side. Current measures the difference of the two streams; a direction-blind probe measures their sum.

**What an ideal probe reads**

Let a probe accept right and left movers with strengths c₊ and c₋, constant over the relevant energies. At equilibrium its emission must balance its absorption, so its emission strength is c₊ + c₋. Zero net current then requires

∫[c₊f₊ + c₋f₋ − (c₊ + c₋)f_probe]dE = 0.

For equal strengths the probe occupation has the same integrated area as (f₊ + f₋)/2. Since areas of Fermi functions translate into electrochemical potentials, the readings are

μ_A = [(1 + Q)μ_L + Tμ_R]/2,
μ_B = [Tμ_L + (1 + Q)μ_R]/2.

Inserting 1 + Q = 2 − T gives

μ_A = μ_L − TΔμ/2,
μ_B = μ_R + TΔμ/2.

The measured difference is therefore

μ_A − μ_B = Δμ − TΔμ = (1 − T)Δμ,

and division by eI gives

R_4t = [(1 − T)Δμ/e]/[(2e/h)TΔμ] = R₀(1 − T)/T.

At T = 1 both probes read (μ_L + μ_R)/2. The streams remain unequal, so current flows, but their average is the same on both sides. No voltage appears between the probes.

The remaining potential drops lie between the reservoirs and the adjacent probes:

μ_L − μ_A = TΔμ/2,
μ_B − μ_R = TΔμ/2.

Each, divided by eI, gives h/(4e²), whatever the value of T. The complete account is

R_2t = h/(4e²) + R₀(1 − T)/T + h/(4e²) = R₀/T.

At T = 1 the contacts supply the whole resistance. For T ≪ 1 the scatterer supplies nearly all of it, and the two measurements differ by the small fraction T of R_2t. At T = 1/2 the contacts and the scatterer contribute equally. Because scattering in the wire is elastic, the electrical energy is turned into heat when carriers relax in the reservoirs, even though part of the voltage drop is assigned to the scatterer.

**The weight of phase averaging**

The population argument discarded interference between incident and reflected waves. On the left, the densities contributed by the reservoirs are

from L: |e^{ikx} + r e^{−ikx}|² = 1 + Q + 2√Q cos θ,
from R: |t′e^{−ikx}|² = T,

where θ = 2kx plus a constant. Over half a wavelength, θ advances by 2π and the cosine integrates to zero. A probe that sums its currents over this length, and then settles to zero total current, has the weights 1 + Q and T used above.

A point probe instead reads

μ_A(θ) = μ_L − TΔμ/[2(1 + √Q cos θ)],

because the sum of its two weights is 1 + Q + T + 2√Q cos θ = 2(1 + √Q cos θ). Its lowest reading occurs at cos θ = −1. Using T = (1 − √Q)(1 + √Q),

μ_A,min = μ_L − (1 + √Q)Δμ/2.

Exchanging the roles of the reservoirs gives the highest reading on the right, μ_B,max = μ_R + (1 + √Q)Δμ/2. For this pair of positions,

μ_A − μ_B = −√Q Δμ,
R_4t = −R₀√Q/T.

A negative value does not mean that the wire generates power. The voltage probes carry no current, and the power I²R_2t drawn from the source remains positive.

Averaging many separate point readings is a third operation. With a = √Q and z = tan(θ/2), one has dθ = 2dz/(1 + z²) and cos θ = (1 − z²)/(1 + z²). Therefore

∫₀^{2π} dθ/(1 + a cos θ)
= ∫_{−∞}^{∞} 2dz/[(1 + a) + (1 − a)z²]
= 2π/√(1 − a²) = 2π/√T.

The mean left reading is μ_L − √T Δμ/2, the mean right reading is μ_R + √T Δμ/2, and their difference is (1 − √T)Δμ. This is not (1 − T)Δμ, because each reading was normalized by its local density before averaging. At T = 1 there is no reflected wave, and all three procedures give zero. Phase averaging is thus needed for the general four-terminal formula, but not for its zero at perfect transmission.

**The weight of direction and disturbance**

Equal directional coupling follows from real coupling amplitudes. If a probe state receives the amplitude Σ_j w_jψ(x_j) with real w_j, its amplitudes for e^{ikx} and e^{−ikx} are complex conjugates and have equal magnitudes. A magnetic phase can break this equality. Let probe A accept a fraction w_A of its input from right movers, and B a fraction w_B. At T = 1,

μ_A − μ_B = (w_A − w_B)Δμ,
R_4t = R₀(w_A − w_B).

Suppose each probe touches two points a distance d apart, with relative phase φ. Its acceptance of right movers is proportional to |1 + e^{i(kd−φ)}|² = 2 + 2cos(kd − φ), and of left movers to 2 + 2cos(kd + φ). For φ = π/2 these are 2 + 2sin kd and 2 − 2sin kd, so w_A = (1 + sin kd)/2. Reversing φ in the second probe gives w_B = (1 − sin kd)/2. Then R_4t = R₀ sin kd, although nothing reflects in the wire.

Probes also create resistance by disturbing the populations. Let each absorb a fraction ε of either incident stream and re-emit equally in both directions, without coherent reflection. Set μ_L = 1 and μ_R = 0 and let T = 1 in the wire itself. Between the probes let p and q be the right- and left-moving populations. The probes read

μ_A = (1 + q)/2, μ_B = p/2.

The streams leaving them towards the middle are

p = 1 − ε + εμ_A = 1 − ε/2 + εq/2,
q = εμ_B = εp/2.

Substituting q into the first line gives p(1 − ε²/4) = 1 − ε/2. Factoring the bracket,

p = 1/(1 + ε/2), q = (ε/2)/(1 + ε/2).

Hence

μ_A − μ_B = (1 + q − p)/2 = (ε/2)/(1 + ε/2),
p − q = (1 − ε/2)/(1 + ε/2),
R_4t = R₀ε/(2 − ε).

The limit ε → 0 restores zero. At ε = 1 the probes replace all carriers and act as reservoirs themselves; the section between them then has resistance R₀.

**A scatterer can be present and still cost nothing**

Perfect transmission does not require an empty wire. For two identical barriers, each with T₁ = 1/2, the transmitted amplitude is the sum over internal round trips. Apart from an overall phase it is

t₁²(1 + r₁²e^{iχ} + r₁⁴e^{2iχ} + …) = t₁²/(1 − r₁²e^{iχ}),

where χ is the propagation phase of one round trip. If the complete round-trip phase, including reflections, is a multiple of 2π, the magnitude is (1/2)/(1 − 1/2) = 1. The pair then transmits perfectly, and probes outside it read equal potentials.

If phase is lost between the barriers, probabilities must be summed instead:

T = T₁²(1 + Q₁² + Q₁⁴ + …) = T₁²/(1 − Q₁²) = (1/4)/(3/4) = 1/3.

Then R_4t = R₀(2/3)/(1/3) = 2R₀, the sum of the separate barrier values R₀ + R₀. The averaging that idealizes the probes must therefore stay outside the resonant scatterer.

**Numbers for a gallium nitride wire**

Consider a gate-defined GaN wire at 4.2 K, with effective mass 0.22 m_e, line density 10⁶ cm⁻¹ = 0.1 nm⁻¹ and subband spacing 8 meV. Occupied wave numbers run from −k to k, so the density including spin is n = 2 × 2k/(2π) = 2k/π. Hence

k = πn/2 = 0.15708 nm⁻¹,
π/k = 20 nm.

Each probe spans this half wavelength. The Fermi energy is E = ħ²k²/(2m) = 4.273 meV above the first subband, and the velocity is 8.266 × 10⁴ m/s.

A bias of 0.1 mV makes Δμ = 0.1 meV. The extra right-mover density is Δμ/(πħv) = 5851 cm⁻¹, and the perfect-wire current is

I = (1.602 × 10⁻¹⁹ C)(8.266 × 10⁴ m/s)(5.851 × 10⁵ m⁻¹)
= 7.75 nA.

The same current follows from 0.1 mV/12.906 kΩ. Both probes read 0.050 meV above μ_R.

For partial transmission, insert a short scatterer with potential gδ(x), where g = 0.05 eV nm. Continuity gives 1 + r = t. Integrating the wave equation across the scatterer gives

ik t − ik(1 − r) = (2mg/ħ²)t.

Since 1 − r = 2 − t, the left side is 2ik(t − 1). Thus

t = 1/[1 + i g/(ħv)],
T = 1/[1 + (g/ħv)²].

Here ħv = 2E/k = 54.41 meV nm, so g/(ħv) = 0.919 and T = 0.542. A lattice calculation with 0.5 nm spacing gives T = 0.5416; the following values use it:

μ_A − μ_R = 0.1 − 0.05 × 0.5416 = 0.0729 meV,
μ_B − μ_R = 0.05 × 0.5416 = 0.0271 meV,
I = 0.54162 × 7.7481 = 4.197 nA,
R_2t = 0.1 mV/4.197 nA = 23.83 kΩ,
R_4t = 0.04584 mV/4.197 nA = 10.92 kΩ.

These readings were tested by solving the lattice wire with four actual terminals, each probe absorbing a fraction 10⁻⁵. The resistances agreed with R₀/T and R₀(1 − T)/T to within 10⁻⁴R₀. For the perfect wire, and for the resonant pair, the solution gave 0.065 Ω rather than zero. That remainder is the disturbance derived above: R₀ε/2 = 12,906 × 5 × 10⁻⁶ = 0.065 Ω. These solutions are for electrons at the Fermi energy. The perfect wire keeps T = 1 at neighbouring energies, but the resonant pair does not. For short barriers 15 nm apart, as used here, averaging over the thermal energy range at 4.2 K lowers T to about 0.80 and raises the four-terminal resistance to about 3 kΩ. The resonance is about 2.3 meV wide at half maximum, over six times kT, and still costs this much. The cost disappears only as the temperature approaches zero.

The printed most negative point-probe value is −16.06 kΩ. The continuous formula gives −12.906 × 0.677/0.5416 = −16.13 kΩ; probes confined to lattice sites need not reach the exact interference extrema. Both values are for a single energy. At 4.2 K an energy change of kT shifts θ by 2kT|x|/(ħv), about 0.4 rad at a distance |x| = 30 nm from the scatterer, so thermal averaging weakens these extremes. For point probes 20 to 40 nm from this scatterer it removes the negative sign altogether: the lowest value becomes +0.6 to +1.0 kΩ, depending on how the probe coupling varies with energy. Seeing a negative resistance here would require a lower temperature or probes closer to the scatterer. At the Fermi energy alone, the mean point-reading difference is 0.264Δμ, in agreement with 1 − √0.5416, and well below the 0.458Δμ of the internally averaging probes.

**Weighing the neglected effects**

For the perfect four-terminal result, the following contributions compete with zero:

- Probes absorbing 1% give 65 Ω; at 30% they give 2.3 kΩ.
- Oppositely directed probes with d = 5 nm and φ = ±π/2 give 9.1 kΩ, because kd = π/4. This is an extreme case: a magnetic phase of π/2 in a loop of 5 nm × 20 nm needs about 10 T, and the Zeeman splitting, about 1.2 meV for a g-factor of 2, would then break the assumed spin degeneracy, while the cyclotron energy, about 5.4 meV, would exceed the Fermi energy and reshape the subbands themselves.
- Disorder over the 60.5 nm between probe centres gives on average about L/(neμ_m) = 378 Ω for a mobility μ_m of 10⁵ cm²/Vs. In a phase-coherent wire with weak random impurities, the spread between samples is about as large as this average.

For the partial scatterer, shape matters too. Spreading the same strength over 5 nm makes a barrier 10 meV high and lowers T from 0.542 to 0.475. The four-terminal value becomes 12.906 × 0.52465/0.47535 ≈ 14.2 kΩ, about 30% above the short-scatterer result. Thermal averaging at 4.2 K lowers the continuum T from 0.542 to 0.539. It raises the four-terminal value by about 4%, to 11.3–11.4 kΩ, of which about 2.4 percentage points arise because a 20 nm probe cancels the interference exactly only at the Fermi energy, and the rest from the energy dependence of T and of the probe coupling. Across the bias window T changes by 0.006.

At 4.2 K, kT is 0.362 meV and the occupation at the second subband edge is 3 × 10⁻⁵. Tunnelling through that closed mode over 200 nm carries a factor of order 10⁻²⁶. The estimated spin-orbit splitting, 0.19 meV, is small beside the subband spacing, and the Fermi energy is about 0.1% of the gap, so band curvature changes little. Interactions are less securely dismissed: r_s = 1/(2na_B), with a_B the effective Bohr radius, is 2.2. The model supplies no error estimate for correlation beyond a mean potential.

At 300 K, holding the chemical potential fixed and omitting phonons, thermally occupied higher subbands reduce the ideal two-terminal value to 4.6 kΩ, but the line density is then about seven times the value at 4.2 K. If the density is instead held at 10⁶ cm⁻¹, the chemical potential drops about 53 meV below the first subband and the value rises to about 29 kΩ. Either way the single-mode result has failed, although nothing reflects: each subband contributes only the occupation at its band edge, 0.54 for the lowest one at fixed chemical potential, because the edge no longer lies many kT below μ.

**Placing the result beside real devices**

The GaN parameters are rough values for a low-temperature heterostructure. The mobility is at the favourable end; at 10⁴ cm²/Vs the same disorder estimate would be 3.8 kΩ, and the nearly ballistic assumption would be poor. This wire is not a memory cell. If a resistive-memory filament is read through its two electrodes, the reservoir contribution belongs in its calculated resistance. In the noninteracting, spin-degenerate, linear-response model, one mode cannot bring that reading below 12.9 kΩ, and several modes give R₀/ΣT_n. Lead resistance in series raises the reading and makes the inferred ΣT_n too small unless it is removed. Subtracting R₀ as well is appropriate for one mode when the quantity sought is the scatterer's own four-terminal resistance, not when it is the resistance seen by the read circuit. The main values are in the numerical output below.

Calculated quantities

```
GaN effective mass (rough input): 0.22 m_e
Line density (input): 1e+06 cm^-1
Subband spacing (input): 8 meV
Temperature (input): 4.2 K
Bias (input): 0.1 mV
Scatterer strength (input): 0.05 eV nm
Fermi wave number: 0.15708 nm^-1
Half Fermi wavelength = probe length: 20 nm
Fermi energy above first subband: 4.2731 meV
Fermi velocity: 82658 m/s
Right movers in bias window: 5850.6 cm^-1
h/(2e^2): 12906.404 ohm
h/(4e^2), each junction: 6453.2019 ohm
Perfect wire current: 7.7481 nA
perfect: probe A above mu_R: 0.05 meV
perfect: probe B above mu_R: 0.05 meV
perfect: two-terminal resistance: 12906.5 ohm
perfect: four-terminal resistance: 0.064532 ohm
partial: probe A above mu_R: 0.072919 meV
partial: probe B above mu_R: 0.027081 meV
partial: two-terminal resistance: 23829.4 ohm
partial: four-terminal resistance: 10923 ohm
Partial transmission, continuum formula: 0.54213 (no unit)
Partial transmission, lattice: 0.54162 (no unit)
Partial current, lattice: 4.1965 nA
Left-moving population from L, left side: 0.45838 (no unit)
Right-moving population from L, right side: 0.54162 (no unit)
Single resonance barrier transmission: 0.5 (no unit)
Resonant pair transmission: 1 (no unit)
Resonant pair four-terminal resistance: 0.064532 ohm
Mean point-reading difference / bias: 0.26405 (no unit)
Most negative point-probe resistance: -16061 ohm
Opposed directional probes, perfect wire: 9126.2 ohm
1% absorbing probes, perfect wire: 64.856 ohm
30% absorbing probes, perfect wire: 2273 ohm
Thermal energy at 4.2 K: 0.36193 meV
Thermally averaged partial transmission: 0.53885 (no unit)
Second-subband edge occupation, 4.2 K: 3.3718e-05 (no unit)
Perfect two-terminal value, 4.2 K: 12906.065 ohm
Same at 300 K, fixed mu, no phonons: 4617.6 ohm
Wire length for tunnelling (input): 200 nm
Second-mode tunnelling factor: 3.28e-26 (no unit)
Mobility (rough input): 1e+05 cm2/Vs
Probe centre separation: 60.5 nm
Disorder resistance between probes: 377.61 ohm
Finite barrier width (input): 5 nm
Finite-width barrier transmission: 0.47535 (no unit)
Transmission change across bias window: 0.0058093 (no unit)
Rashba coefficient (rough input): 0.0006 eV nm
Rashba splitting: 0.1885 meV
Fermi energy / rough 3.4 eV gap: 0.0012568 (no unit)
Relative permittivity (rough input): 9.5 (no unit)
Interaction parameter r_s: 2.1881 (no unit)
```
